# Anisotropic Gamma-valley electron mass in biaxially strained GaAs, part 2

We seek the band-edge conduction masses $m_z$ (growth axis) and $m_\perp$ (in plane) of a crystal strained in the (001) plane, with $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ (negative for compression), normal strain $\varepsilon_{zz}$ and trace $T=2\varepsilon+\varepsilon_{zz}$. Energies are in eV, lengths in nm; $m_0$ is the free-electron mass and $t=\hbar^2/2m_0$.

The eight-band basis has a conduction orbital $S$ and valence orbitals $X,Y,Z$, coupled by $iPk_j$ with $P^2=tE_P$. Remote bands add $R\,tk^2$. The gap is $E_g$, the spin-orbit splitting $\Delta$, and the conduction edge $E_c=E_g+aT$, measured from the unstrained valence edge. The shear energy is $Q=b(\varepsilon_{zz}-\varepsilon)$. Here $a,b$ are deformation potentials.

Heavy-hole (H), light-hole (L) and split-off (S) edges lie at $-Q$, $Q$, $-\Delta$, which are $D_H,D_L,D_S$ below $E_c$. Strain also couples $|L\pm\rangle$ to $|S\pm\rangle$ with elements $\pm\sqrt2\,Q$. The first derivation, by perturbation theory, neglected this mixing and found

$$\boxed{\frac{m_0}{m_z}=1+R+E_P\left(\frac{2}{3D_L}+\frac{1}{3D_S}\right)}$$

$$\boxed{\frac{m_0}{m_\perp}=1+R+E_P\left(\frac{1}{2D_H}+\frac{1}{6D_L}+\frac{1}{3D_S}\right)}$$

The second derivation eliminates the valence amplitudes. With $|k\rangle=k_x|X\rangle+k_y|Y\rangle+k_z|Z\rangle$, $k_\perp^2=k_x^2+k_y^2$, two-component conduction amplitude $s$, and valence Hamiltonian $H_v$ at $k=0$, it gives

$$\left[E-E_c-(1+R)tk^2\right]s
=P^2\langle k|(E-H_v)^{-1}|k\rangle s .$$

Orbital angular momentum $\mathbf L$ (units of $\hbar$) has elements $(L_i)_{jl}=-i\epsilon_{ijl}$; $\boldsymbol\sigma$ are Pauli matrices and $\mathbf J=\mathbf L+\boldsymbol\sigma/2$.

The example, roughly GaAs, has $\varepsilon=-1\%$, 300 K, $E_g=1.42$, $\Delta=0.34$, $E_P=28$, $a=-8.3$, $b=-2.0$ eV, elastic constants $C_{11}=119$, $C_{12}=54$ GPa, and unstrained mass $0.063\,m_0$. Then $\varepsilon_{zz}=0.908\%$, $T=-1.092\%$, $1+R=-2.576$, $Q=-0.0382$ eV, and $D_H,D_L,D_S=1.4725,1.5488,1.8507$ eV. Without mixing, $m_z=0.0689\,m_0$, $m_\perp=0.0667\,m_0$.

### Projectors in place of states

Without light-hole/split-off mixing,

$$H_v=-Q\,\Pi_H+Q\,\Pi_L-\Delta\,\Pi_S,$$

where the $\Pi_n$ project on the three families. Since the projectors are mutually orthogonal and add up to one,

$$(E-H_v)^{-1}=\frac{\Pi_H}{E+Q}+\frac{\Pi_L}{E-Q}+\frac{\Pi_S}{E+\Delta}.$$

The projectors can be written with angular momentum operators. Because $\mathbf L\cdot\boldsymbol\sigma$ is $1$ on $J=3/2$ and $-2$ on $J=1/2$,

$$\Pi_S=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_H+\Pi_L=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3}.$$

Heavy holes have $J_z^2=9/4$, while the other valence states have $J_z^2=1/4$. With $J_z=L_z+\sigma_z/2$ and $\sigma_z^2=1$,

$$\Pi_H=\frac12\left(J_z^2-\frac14\right)
=\frac12\left(L_z^2+L_z\sigma_z\right).$$

Two orbital averages are now sufficient. The first is

$$\langle k|L_i|k\rangle=-i\sum_{jl}\epsilon_{ijl}k_jk_l=0,$$

because an antisymmetric symbol is summed with a symmetric product. The second is

$$\langle k|L_z^2|k\rangle=k_x^2+k_y^2=k_\perp^2,$$

because $L_z^2$ is one on $X$ and $Y$ and zero on $Z$. All terms containing a Pauli matrix are linear in some $L_i$, so they vanish. What remains is proportional to the unit matrix in spin space:

$$\langle k|\Pi_H|k\rangle=\tfrac12k_\perp^2,\qquad
\langle k|\Pi_S|k\rangle=\tfrac13k^2,$$

$$\langle k|\Pi_L|k\rangle=\tfrac23k^2-\tfrac12k_\perp^2
=\tfrac23k_z^2+\tfrac16k_\perp^2 .$$

These are the weights of the first derivation, obtained here without a choice of phases.

### The masses again, and the energy dependence

Set $E=E_c+\delta$. Since $E_c+Q=D_H$, $E_c-Q=D_L$ and $E_c+\Delta=D_S$, the amplitude equation becomes

$$\delta=(1+R)tk^2+tE_P\left[
\frac{k_\perp^2/2}{D_H+\delta}
+\frac{2k_z^2/3+k_\perp^2/6}{D_L+\delta}
+\frac{k^2/3}{D_S+\delta}\right].$$

On the conduction branch $\delta$ is of order $k^2$. Dropping it in the denominators changes the right side at order $k^4$ and leaves the band-edge masses unaffected. The coefficients of $tk_z^2$ and $tk_\perp^2$ are then

$$\frac{m_0}{m_z}=1+R+E_P\left(\frac{2}{3D_L}+\frac{1}{3D_S}\right),$$

$$\frac{m_0}{m_\perp}=1+R+E_P\left(\frac{1}{2D_H}+\frac{1}{6D_L}+\frac{1}{3D_S}\right),$$

in agreement with the first derivation.

Keeping $\delta$ shows how the parabolic approximation fails. For motion along $z$, define a mass at finite energy by $m_z(\delta)=\hbar^2k^2/2\delta$. Dividing the equation by $tk^2$ gives

$$\frac{m_0}{m_z(\delta)}=1+R+E_P\left[
\frac{2}{3(D_L+\delta)}+\frac{1}{3(D_S+\delta)}\right].$$

The mass grows with energy because the distance to the valence states grows. At $3k_BT/2=38.8$ meV in the compressed layer,

$$\frac{m_0}{m_z(\delta)}=-2.576+28\left(
\frac{2}{3\times1.5876}+\frac{1}{3\times1.8895}\right)=14.12 .$$

The mass is $0.0708\,m_0$, about 3% above the band-edge value of $0.0689\,m_0$. This increase belongs to the stated Hamiltonian. The omitted $k^2$ terms of the valence block would also change the energy at order $k^4$, the order at which the band first departs from a parabola; with valence-band parameters typical of GaAs they lower the increase to about 2%.

### What each derivation assumes

Both derivations use the same basis, the same constant $P$, the same strain-independent $R$ and the same omission of valence mixing. Their agreement checks the algebra, not these assumptions.

The first derivation assumes from the start that the coupling $Pk$ is small compared with the gaps. It identifies which valence states act on each spin, but it depends on consistent phases in those states. The second requires that the energy stay away from the valence levels. Once the eight-band Hamiltonian is given, without $k^2$ terms in its valence block, small $k$ is used at the last step alone. The second derivation therefore also gives the energy-dependent mass of that Hamiltonian, and it shows that the spin pair is degenerate at finite $k$ in this Hamiltonian. Neither derivation includes the spin splitting that the missing inversion centre of real GaAs allows.

An independent comparison was made by diagonalizing the eight-band matrix at $\varepsilon=\pm1\%$ and extracting $m_0/m$ from energies at $k=0.02$ and $0.04$ nm$^{-1}$. The results agreed with the formulas to better than $10^{-4}$ along $z$, along two in-plane directions and along a tilted one.

### Restoring the neglected mixing

The shared omission can be removed in the amplitude equation. For motion along $z$ and spin up, the coupled states are $|L+\rangle$ and $|S+\rangle$, with coupling amplitudes $\sqrt{2/3}$ and $1/\sqrt3$. In this pair,

$$E_c-H_v=\begin{pmatrix}D_L&-\sqrt2Q\\-\sqrt2Q&D_S\end{pmatrix},$$

$$(E_c-H_v)^{-1}=\frac1N
\begin{pmatrix}D_S&\sqrt2Q\\\sqrt2Q&D_L\end{pmatrix},
\qquad N=D_LD_S-2Q^2 .$$

The cross term is $2\sqrt{2/3}\,(1/\sqrt3)\sqrt2\,Q=4Q/3$. Therefore

$$\left(\frac{m_0}{m_z}\right)_{\!mix}=1+R+
\frac{E_P}{N}\left(\frac{2D_S}{3}+\frac{D_L}{3}+\frac{4Q}{3}\right).$$

For motion along $x$ the pair is $|L-\rangle,|S-\rangle$, with amplitudes $1/\sqrt6$ and $1/\sqrt3$. Its strain coupling is $-\sqrt2\,Q$, so the cross term is $-2\sqrt2\,Q/\sqrt{18}=-2Q/3$. Heavy holes remain separate:

$$\left(\frac{m_0}{m_\perp}\right)_{\!mix}=1+R+E_P\left[
\frac1{2D_H}+\frac1N\left(\frac{D_S}{6}+\frac{D_L}{3}-\frac{2Q}{3}\right)\right].$$

To first order in strain, $N$ differs from $D_LD_S$ by nothing. The cross terms differ by $4Q/3+2Q/3=2Q$, and the anisotropy becomes

$$\left(\frac{m_0}{m_z}-\frac{m_0}{m_\perp}\right)_{\!mix}
\simeq E_PQ\left[\frac1{E_g^2}+\frac{2}{E_g(E_g+\Delta)}\right].$$

The first term is the result without mixing. The second is the omitted part, and their ratio is

$$\frac{\text{omitted}}{\text{retained}}=\frac{2E_g}{E_g+\Delta}
=\frac{2.84}{1.76}=1.61 .$$

Reducing the strain does not reduce this ratio. The mixing amplitude is of order $Q/\Delta$, and it transfers squared coupling between the light-hole and split-off levels. Along $z$ the transferred weight is $(4/3)Q/\Delta$ to first order in $Q$. The resulting change in the sum over levels is

$$\frac{4Q}{3\Delta}\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)
=\frac{4Q}{3E_g(E_g+\Delta)},$$

which is linear in $Q$, just as the level shifts are. The condition $|Q|\ll\Delta$ makes the mixed states nearly pure, but it does not make their effect on the anisotropy negligible. That requires $\Delta\gg E_g$, which GaAs does not satisfy.

The limit $\Delta\to0$, taken after linearizing in strain, provides a check. Spin-orbit coupling is then absent, and motion along $z$ and $x$ involves gaps $E_g-2Q$ and $E_g+Q$, apart from the common hydrostatic shift. The linear anisotropy must be $3E_PQ/E_g^2$. The mixed formula gives this value, while the unmixed one gives a third of it.

The mean inverse mass is less sensitive. In the sum of the $z$ result and twice the in-plane result, the cross terms cancel: $4Q/3-2(2Q/3)=0$. Mixing then enters through $Q^2$ in $N$. For the mean, the unmixed approximation is therefore correct to first order in strain.

For the compressed layer, $N=1.5488\times1.8507-2(0.0382)^2=2.863$ eV$^2$. The mixed masses are $m_z=0.0712\,m_0$ and $m_\perp=0.0656\,m_0$. Their ratio is $1.086$, compared with $1.032$ without mixing.

### Strain in the momentum element

Both derivations also keep $P$ fixed. Its possible change can be estimated by assuming that the Bloch functions stretch with the lattice. A function then depends on $z/(1+\varepsilon_{zz})$. Normalization cancels the change of integration volume, while the derivative in the momentum operator supplies a factor $1/(1+\varepsilon_{zz})$. Thus

$$E_P\longrightarrow\frac{E_P}{(1+\varepsilon_{jj})^2}$$

for motion along $j$. In this picture compression weakens the coupling along $z$ and strengthens it in the plane, which adds to the anisotropy already found. With $R$ held fixed, mixing and this scaling together give $m_z=0.0728\,m_0$, $m_\perp=0.0641\,m_0$ and a ratio of $1.136$. Rigid stretching does not fix even the sign of this correction. In a nearest-neighbour bond picture, $P$ for motion along $j$ is a sum over bonds $\mathbf d$ of $d_j\,(d_j/|\mathbf d|)\,V(|\mathbf d|)$. With $V\propto|\mathbf d|^{-2}$ and a relative bond-length change $T/3$, $E_P$ is multiplied by $1+4\varepsilon_{jj}-2T$. This agrees with rigid stretching for a pure volume change, but here it gives $1.058$ along $z$ and $0.982$ in the plane, the opposite order. Combined with mixing, it brings $m_z/m_\perp$ down to about $0.99$. The value $1.136$ therefore shows the sensitivity to $P$ and is not a prediction for GaAs. The remote-band term can change too.

### The real case

The example corresponds to a GaAs photocathode layer grown on relaxed GaAsP, where an in-plane compression near 1% is a rough typical value. The material parameters are chosen inputs that represent GaAs only roughly. A layer 100 nm thick at this mismatch can relax partly, which breaks the assumption of full strain. If 20% of the strain is lost, the unmixed masses become $m_z=0.0677\,m_0$ and $m_\perp=0.0660\,m_0$, reductions of about 2% and 1%. Heavy p-type doping can narrow the gap; an assumed narrowing of 30 meV at fixed $E_P$ and $R$ lowers both unmixed masses by about 2%. Taking $E_P=23$ eV and readjusting $R$ to the same unstrained mass gives $0.0677\,m_0$ and $0.0660\,m_0$. Confinement between hard walls 100 nm apart, with a flat band between them, costs 0.55 meV, small beside the thermal energy. This estimate does not cover a layer with an internal electric field or band bending. An assumed electron density of $10^{16}$ cm$^{-3}$ is 2.3% of the effective density of states of the conduction band, so degeneracy is weak.

These changes are a few per cent of the masses. For the anisotropy, valence mixing and the momentum element matter more: the excess of $m_z/m_\perp$ over one is 3% in the unmixed model and 9% with mixing at fixed $P$. The strain dependence of $P$ moves the mixed value by a similar amount, up to 14% for rigid stretching and down to about zero in the bond picture. The unmixed formula is thus useful here for the approximate mean mass. It gives the sign of the anisotropy of the model with fixed $P$, but the size for the real layer, and with it the sign, cannot be settled without the strain dependence of $P$. The individual values are collected in the numerical output.

## Numbers as computed

```
input gap, spin-orbit splitting: 1.42, 0.34 eV
input Kane energy EP: 28.0 eV
input a (gap), b (shear): -8.3, -2.0 eV
input C11, C12: 119, 54 GPa
input unstrained mass: 0.063 m0
input temperature: 300 K
remote-band term R: -3.576
in-plane strain: -1.00 %
normal strain: 0.908 %
strain trace: -1.092 %
hydrostatic gap shift: 90.7 meV
shear energy Q: -38.2 meV
gaps DH, DL, DS: 1.4725, 1.5488, 1.8507 eV
weights of Z on HH, LH, SO: [0.     0.6667 0.3333]
weights of X on HH, LH, SO: [0.5    0.1667 0.3333]
m0/m unstrained: 15.873
m0/m_z, m0/m_perp, no mixing: 14.520, 14.988
m_z, m_perp, no mixing: 0.06887, 0.06672 m0
m_z/m_perp, no mixing: 1.0323
m_z, m_perp at +1% strain, no mixing: 0.05723, 0.05929 m0
m0/m_z shift on halving k step: 2.6e-06
linear anisotropy at -1%, no mixing: -0.5298
linear anisotropy at -1%, mixing: -1.3846
omitted/retained linear anisotropy: 1.614
mean change ratio, strain doubled: 4.088
m_z, m_perp with mixing: 0.07123, 0.06559 m0
m_z/m_perp with mixing: 1.0858
momentum factor along z: 0.99101
m_z, m_perp, scaled P only: 0.07035, 0.06517 m0
m_z, m_perp, mixing + scaled P: 0.07277, 0.06407 m0
m_z/m_perp, mixing + scaled P: 1.1357
thermal energy 3kT/2: 38.8 meV
m_z at that energy (k^2/E): 0.07081 m0
m_z, m_perp if 20% relaxed: 0.06769, 0.06597 m0
m_z, m_perp, gap narrowed 30 meV: 0.06738, 0.06524 m0
m_z, m_perp for EP = 23 eV: 0.06774, 0.06602 m0
confinement energy, 100 nm layer: 0.55 meV
conduction density of states: 4.39e+17 cm^-3
occupation n/Nc at n = 1e+16 cm^-3: 0.023
```
